# Does every plain SCF iteration lower the energy?

**Question.** In a plain closed-shell SCF calculation I build the Fock matrix from the current density matrix, diagonalize it, fill the lowest orbitals, and repeat without mixing. Diagonalization is variational: no other choice of orbitals gives a lower sum of occupied eigenvalues. I concluded that the energy must go down, or at worst stay level, at every iteration. But in a small two-site test the energy went up in the first step, and kept going up. Is my program wrong, or my argument? If it is the argument, where does it break?

**Answer.** The argument breaks, so a rising energy does not by itself indicate a bug. Diagonalization solves a minimization problem in which the Fock matrix is held fixed. The energy you monitor contains an interaction that changes with the density, and the frozen problem knows that energy only to first order.

Here "energy" means the mean-field energy of the current determinant, not the exact energy of the interacting electrons.

### What one step minimizes

Let $P$ be the density matrix for one spin, in a real orthonormal basis. Both spins have the same $P$, and the energy is

$$E(P)=2\,\mathrm{Tr}\,hP+\mathrm{Tr}\,P\,G(P).$$

Here $h$ is the one-electron matrix. The interaction matrix $G(P)$ is linear in $P$ and symmetric in the sense that $\mathrm{Tr}\,A\,G(B)=\mathrm{Tr}\,B\,G(A)$. Closed-shell Hartree–Fock has this form. The Fock matrix is $F(P)=h+G(P)$.

Let the next density matrix be $P'=P+D$. Inserting it gives

$$E(P')=2\,\mathrm{Tr}\,hP+2\,\mathrm{Tr}\,hD+\mathrm{Tr}\,PG(P)+\mathrm{Tr}\,PG(D)+\mathrm{Tr}\,DG(P)+\mathrm{Tr}\,DG(D).$$

The two cross terms are equal by the symmetry of $G$, so together they give $2\,\mathrm{Tr}\,G(P)D$. Therefore

$$E(P')-E(P)=L+Q,\qquad L=2\,\mathrm{Tr}\,F(P)D,\qquad Q=\mathrm{Tr}\,D\,G(D).$$

Nothing has been truncated, because $E$ is quadratic in $P$. For a density functional that is not quadratic, $L$ has the same meaning, but the remainder also contains higher orders in $D$.

Now look at what diagonalization does. If $F(P)$ has eigenvalues $\varepsilon_k$ and eigenvectors $v_k$, any trial density matrix $X$ gives

$$\mathrm{Tr}\,F(P)X=\sum_k\varepsilon_k w_k,\qquad w_k=v_k^{T}Xv_k,\qquad 0\le w_k\le1.$$

The sum of the $w_k$ is the fixed number of electrons per spin. The smallest value is reached by putting weight 1 on the lowest levels, which is the choice $X=P'$. If the old $P$ has the right trace and eigenvalues between 0 and 1, as every density matrix built from filled orthonormal orbitals does, it was one of the candidates, so $\mathrm{Tr}\,F(P)P'\le\mathrm{Tr}\,F(P)P$, and hence $L\le0$.

This is the correct content of "diagonalization is variational". It says that $P'$ minimizes the linearized energy $E(P)+2\,\mathrm{Tr}\,F(P)(X-P)$ over $X$. It says nothing about $Q$. If $Q\le0$, the energy cannot rise. If $Q>|L|$, it does rise.

For a pure Hartree interaction, $Q$ is the electrostatic self-energy of the change in charge density. That is the energy stored in the field of this charge, so it is not negative. The linearized problem moves charge into regions of low potential without charging for the repulsion within the moved charge.

### A two-level model

Take two sites with energies $+\Delta/2$ and $-\Delta/2$, a hopping matrix element $-t$ with $t>0$, and a repulsion $U$ between two electrons on the same site. Two electrons of opposite spin share one real orbital $(c_1,c_2)$. Then $P_{ij}=c_ic_j$, and one variable suffices:

$$z=P_{11}-P_{22},\qquad P_{11}=\frac{1+z}{2},\qquad P_{22}=\frac{1-z}{2}.$$

Since $P_{12}^2=P_{11}P_{22}=(1-z^2)/4$, we have $P_{12}=\tfrac12\sqrt{1-z^2}$. The positive root is taken because it lowers the hopping energy. The one-electron part of the energy is

$$2\,\mathrm{Tr}\,hP=2\left[\frac{\Delta}{2}(P_{11}-P_{22})-2tP_{12}\right]=\Delta z-2t\sqrt{1-z^2}.$$

Each electron is on site $i$ with probability $P_{ii}$, so the repulsion is $U(P_{11}^2+P_{22}^2)=U(1+z^2)/2$. This corresponds to $G(P)=U\,\mathrm{diag}(P_{11},P_{22})$. Altogether,

$$E(z)=\Delta z-2t\sqrt{1-z^2}+\frac U2(1+z^2).$$

If a step takes $z$ to $z'$, the diagonal elements of $D$ are $\pm(z'-z)/2$. The omitted term is therefore

$$Q=2U\left(\frac{z'-z}{2}\right)^2=\frac U2(z'-z)^2.$$

It is positive for repulsion and negative for attraction. With $U<0$, the energy in this model never rises in a plain step.

**The SCF map.** The Fock matrix has diagonal elements $\Delta/2+U(1+z)/2$ and $-\Delta/2+U(1-z)/2$. Their mean is $U/2$ and their difference is $a=\Delta+Uz$. For a trial orbital with variable $z'$,

$$\mathrm{Tr}\,F(P)P'=\frac U2+\frac a2z'-t\sqrt{1-z'^2}.$$

Its derivative with respect to $z'$ vanishes when $z'/\sqrt{1-z'^2}=-a/(2t)$. The second derivative, $t/(1-z'^2)^{3/2}$, is positive, so this is the minimum. Squaring gives $z'^2(a^2+4t^2)=a^2$, and the sign of $z'$ is opposite to that of $a$:

$$z'=g(z)=-\frac{\Delta+Uz}{\sqrt{(\Delta+Uz)^2+4t^2}}.$$

**Fixed points.** The derivatives of the actual energy are

$$E'(z)=\Delta+Uz+\frac{2tz}{\sqrt{1-z^2}},\qquad E''(z)=U+\frac{2t}{(1-z^2)^{3/2}}.$$

Setting $E'(z)=0$ gives $z/\sqrt{1-z^2}=-a/(2t)$, which is the condition $z=g(z)$. For $U>0$, $E''$ is positive everywhere, so the fixed point $z_*$ is the minimum of $E$ within this one-orbital family.

**Jacobian.** Differentiating the map gives

$$g'(z)=-\frac{4t^2U}{(a^2+4t^2)^{3/2}}.$$

At the fixed point, $a^2=4t^2z_*^2/(1-z_*^2)$, so $a^2+4t^2=4t^2/(1-z_*^2)$ and

$$g'(z_*)=-\frac{U}{2t}(1-z_*^2)^{3/2}.$$

A small displacement $\delta$ from $z_*$ becomes $g'(z_*)\delta$ after one step. The energy excess is $\tfrac12E''(z_*)\delta^2$ to leading order, so each step multiplies it by $g'(z_*)^2$. When $|g'(z_*)|>1$, a plain step from a nearby point raises the energy, although $z_*$ is a true minimum of $E(z)$. This link between the Jacobian and the energy has been derived here for a single variable.

### The symmetric case can be solved completely

Set $\Delta=0$ and $U>0$. Then $E$ depends on $z$ through $|z|$ and increases with it, with its minimum at $z=0$. For $z\ne0$, the energy rises in a step if and only if $|g(z)|>|z|$:

$$\frac{U|z|}{\sqrt{U^2z^2+4t^2}}>|z|\quad\Longleftrightarrow\quad U^2>U^2z^2+4t^2\quad\Longleftrightarrow\quad z^2<1-\frac{4t^2}{U^2}.$$

If $U\le2t$, no nonzero $z$ satisfies this, and your belief holds in this case. The omitted $Q$ is then present but never exceeds $|L|$.

If $U>2t$, define $z_c^2=1-4t^2/U^2$. The map takes $z^2$ to $U^2z^2/(U^2z^2+4t^2)$, which increases with $z^2$ and leaves $z_c^2$ unchanged. A start with $0<|z|<z_c$ therefore stays below $z_c$ while $|z|$ grows at every step. The limit must be a nonzero fixed value of $z^2$, which is $z_c^2$. Since $g$ reverses the sign of $z$, the iteration approaches a two-cycle between $+z_c$ and $-z_c$.

A start with $|z|>z_c$ lowers its energy at each step, but it approaches the same two-cycle instead of the minimum. A start at exactly $z=0$ stays there, so a perfectly symmetric guess hides the instability. In a program this needs symmetry to the last digit: an asymmetry from rounding grows by the factor $U/2t$ at each step, and for $U=3t$ an error of $10^{-16}$ in $z$ reaches the two-cycle within about 100 steps.

### Numbers for a rising energy

Choose $t=1$ eV, $U=3$ eV, $\Delta=0$ and the start $z_0=0.1$. The Jacobian at the minimum is $-3/2$. The first Fock matrix has diagonal elements

$$F_{11}=\frac{3(1.1)}{2}=1.65\ \text{eV},\qquad F_{22}=\frac{3(0.9)}{2}=1.35\ \text{eV}.$$

The mean value of this $F$ is 0.5200 eV in the old orbital and 0.4888 eV in the new one. Diagonalization has done its job, and with two electrons

$$L=2(0.4888-0.5200)=-0.0624\ \text{eV}.$$

The new value is $z_1=-0.1483$. Charge has moved past the balanced point to the other site, and the omitted term is

$$Q=\frac32(-0.1483-0.1)^2=0.0925\ \text{eV}.$$

The energy changes by $-0.0624+0.0925=+0.0301$ eV, from $-0.4750$ to $-0.4449$ eV. The linearized energy, by contrast, falls to $-0.5374$ eV. This is below the restricted minimum of $-0.5$ eV, so the linearized energy is not an upper bound to that minimum.

Further steps give the following values. The last column lists $B(P_n,P_{n+1})$, formed from the density matrix of step $n$ and that of the next step; $B$ is defined below.

| Step | $z$ | $E$ (eV) | $B$ (eV) |
|---:|---:|---:|---:|
| 0 | 0.100 | −0.475 | −0.506 |
| 1 | −0.148 | −0.445 | −0.513 |
| 2 | 0.217 | −0.381 | −0.528 |
| 4 | 0.421 | −0.047 | −0.590 |
| 6 | 0.625 | 0.526 | −0.651 |
| 10 | 0.739 | 0.973 | −0.667 |
| 14 | 0.745 | 0.999 | −0.667 |

The limiting amplitude is $z_c=\sqrt{1-4/9}=0.745$. There $\sqrt{1-z_c^2}=2t/U$, so the limiting energy is

$$E(z_c)=-\frac{4t^2}{U}+\frac U2\left(2-\frac{4t^2}{U^2}\right)=U-\frac{6t^2}{U}=1\ \text{eV}.$$

This is 1.5 eV above the restricted minimum. Both members of the cycle have this energy, so a nearly constant energy alone does not prove convergence. The density matrix must also stop changing.

The rise does not require equal site energies, although the bias matters: $|g'(z_*)|$ contains the factor $(1-z_*^2)^{3/2}$, which shrinks as the bias pushes $z_*$ toward $\pm1$. With $\Delta=1$ eV and the same $t$ and $U$, the minimum lies at $z_*=-0.198$ and the Jacobian is $-1.412$. A displacement of 0.001 in $z$ gives an energy excess of $2.562\times10^{-6}$ eV, which becomes $5.107\times10^{-6}$ eV after one step. The ratio is 1.993, close to the leading-order prediction $g'(z_*)^2=1.995$.

### What does go down

There is a quantity that plain SCF cannot raise, but it involves two successive density matrices:

$$B(P,P')=\mathrm{Tr}\,h(P+P')+\mathrm{Tr}\,P\,G(P').$$

It is symmetric in its arguments, and $B(P,P)=E(P)$. Since $\mathrm{Tr}\,PG(P')=\mathrm{Tr}\,P'G(P)$, it can also be written as

$$B(P,P')=\mathrm{Tr}\,hP+\mathrm{Tr}\,F(P)P'.$$

With $P=P_n$ fixed, diagonalization minimizes this over $P'$. The previous matrix $P_{n-1}$ is one of the candidates, provided it has the right trace and eigenvalues between 0 and 1, so

$$B(P_n,P_{n+1})\le B(P_n,P_{n-1})=B(P_{n-1},P_n).$$

The variational argument is therefore sound for $B$. It does not force $P_{n+1}$ and $P_n$ to become equal, which leaves room for a two-cycle.

In the two-site model, $B(P,P')$ is the energy of a determinant in which the spin-up electron has density matrix $P$ and the spin-down electron has $P'$. This holds because $U$ acts between opposite spins. In the two-cycle, each orbital is the lowest one in the field of the other, which is the self-consistency condition for unrestricted orbitals. The cycle has

$$B=-\frac{4t^2}{U}+\frac{2t^2}{U}=-\frac{2t^2}{U}=-0.667\ \text{eV},$$

where the first term is hopping and the second is repulsion. A direct numerical minimization over two independent orbitals gives the same energy. The restricted iteration thus alternates between the two orbitals of the unrestricted solution, while $E$ puts both electrons into one of them. The hopping energy is then the same, $-4t^2/U$, but the repulsion is $U(1+z_c^2)/2=U-2t^2/U$ instead of $2t^2/U$.

### How to make the energy go down

Take only part of the step, $P+\lambda D$ with $0<\lambda\le1$. Replacing $D$ by $\lambda D$ in the expansion gives

$$E(P+\lambda D)=E(P)+\lambda L+\lambda^2Q.$$

If $L<0$, the linear term wins for small enough $\lambda$. Diagonalization has supplied a downhill direction, but the full step may be too long. For $Q>0$, setting the derivative $L+2\lambda Q$ to zero gives the best factor, limited to the full step:

$$\lambda=\min\left(1,\frac{-L}{2Q}\right).$$

In the example, the first factor is $0.0624/(2\times0.0925)=0.337$, and the energy falls from $-0.4750$ to $-0.4855$ eV. With $\lambda$ chosen anew each time, 16 steps bring the energy to the restricted minimum of $-0.5$ eV, to the six decimals printed.

A mixed density matrix generally has fractional occupations and is not one determinant. The one-variable formula $E(z)$ does not apply to it, since that formula used $P_{12}^2=P_{11}P_{22}$. The trace formula $E(P)$ still applies to it, and so does the proof of $L\le0$, because the weights $w_k$ still lie between 0 and 1.

A fixed factor need not be enough. For $\Delta=0$, mixing takes $z$ to $(1-\lambda)z+\lambda g(z)$, so a small $z$ is multiplied by $1-\lambda(1+U/2t)$, whose size is below 1 for $\lambda<4t/(2t+U)$ and above 1 for larger $\lambda$. Where damping does bring convergence, it repairs the iteration, not the mean-field approximation. In this model, the unrestricted minimum is $-0.667$ eV and the exact two-electron energy is $-1$ eV, both below the restricted result. The numerical check checks the formulas against the explicit two-electron Hamiltonian and numerical diagonalization.

For your own code, print $L$, $Q$ and the actual energy change. For a quadratic mean-field energy, $L$ must not be positive and $L+Q$ must equal the change, both within rounding. The sign condition on $L$ assumes that the old $P$ has the right trace and eigenvalues between 0 and 1 in the orthonormal basis. A starting guess made by adding atomic density matrices can have eigenvalues above 1, and then $L$ can be positive in the first step of a correct program. Apart from that case, if either condition fails, look for a bug. If both hold, $L$ is negative and the energy rises, the step was too long, and a shorter step along $D$ lowers the energy. If $L=0$ while $D\ne0$, which requires degenerate highest occupied and lowest empty levels, the change is $\lambda^2Q$, and for $Q>0$ no step along $D$ lowers the energy.

## Numbers as computed

```
t = 1.0 eV, U = 3.0 eV, delta = 0 eV
start z = 0.100 (no unit)
restricted minimum energy = -0.500000 eV
Jacobian at the minimum = -1.5000 (no unit)
F11 at start = 1.6500 eV
F22 at start = 1.3500 eV
old orbital, mean of F = 0.520013 eV
new orbital, eigenvalue of F = 0.488813 eV
first step, linear part L = -0.062400 eV
first step, quadratic part Q = 0.092509 eV
first step, linearized energy = -0.537375 eV
first step, true change = 0.030110 eV
step   z (no unit)   E (eV)      B with next step (eV)
  0     0.100000    -0.474975    -0.506175
  1    -0.148340    -0.444865    -0.513393
  2     0.217199    -0.381492    -0.527861
  3    -0.309772    -0.257683    -0.553493
  4     0.421389    -0.047406    -0.589897
  5    -0.534298     0.237620    -0.626826
  6     0.625383     0.526022    -0.651443
  7    -0.684164     0.743466    -0.662221
  8     0.716206     0.873649    -0.665588
  9    -0.731968     0.940989    -0.666431
 10     0.739316     0.973165    -0.666618
 11    -0.742653     0.987949    -0.666657
 12     0.744151     0.994619    -0.666665
 13    -0.744820     0.997603    -0.666666
 14     0.745118     0.998934    -0.666667
two-cycle amplitude |z| = 0.745356 (no unit)
two-cycle energy E = 1.000000 eV
two-cycle excess over minimum = 1.500000 eV
two-cycle B = -0.666667 eV
unrestricted minimum energy = -0.666667 eV
exact two-electron energy of model = -1.000000 eV
first optimal damping factor = 0.337263 (no unit)
energy after first damped step = -0.485497 eV
energy after 16 damped steps = -0.500000 eV
biased model: delta = 1.0 eV, same t and U
biased fixed point z = -0.198391 (no unit)
biased minimum energy = -0.599598 eV
biased Jacobian = -1.4123 (no unit)
biased energy curvature in z = 5.1242 eV
biased displacement in z = 0.001 (no unit)
biased excess before step = 2.5619e-06 eV
biased excess after step = 5.1066e-06 eV
biased excess ratio = 1.9933 (no unit)
biased Jacobian squared = 1.9946 (no unit)
```
